# Recoil Angle and Energy in an Elastic Collision: verification in Python

```python
# Result under test: in an elastic collision with a free target at rest,
#   phi = (pi - theta)/2   and   T = Tmax*cos(phi)**2,
#   Tmax = 4*M1*M2*E0/(M1+M2)**2, independent of the potential.
# theta: turning angle of the relative velocity (centre-of-mass angle)
# phi: laboratory recoil angle; T: recoil energy; psi: laboratory ion angle
# b: impact parameter; Q: energy lost to internal excitation
# Internal units: nm, eV, u; the speed unit is sqrt(eV/u).
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, quad
from scipy.optimize import brentq

M1, M2, Z1, Z2, E0 = 11.0, 28.0, 5, 14, 30000.0
MU = M1 * M2 / (M1 + M2)
SPEED = np.sqrt(2 * E0 / M1)
E_REL = 0.5 * MU * SPEED**2
T_MAX = 4 * M1 * M2 * E0 / (M1 + M2)**2
SPEED_SI = SPEED * np.sqrt(const.e / const.atomic_mass)
BOHR = const.physical_constants["Bohr radius"][0] * 1e9
COULOMB = const.e / (4 * np.pi * const.epsilon_0) * 1e9
SCREEN = 0.8854 * BOHR / (Z1**0.23 + Z2**0.23)
TERMS = ((0.1818, 3.2), (0.5099, 0.9423), (0.2802, 0.4029), (0.02817, 0.2016))
START = 1.5


def screened_potential(r):
    return Z1 * Z2 * COULOMB / r * sum(c * np.exp(-d * r / SCREEN)
                                     for c, d in TERMS)


def scattering_angle(b, nodes=100):
    """Classical scattering integral; returns theta and closest approach."""
    closest = brentq(lambda r: 1 - screened_potential(r) / E_REL - (b / r)**2,
                     1e-5, 10, xtol=1e-16, rtol=1e-14)
    x, weight = np.polynomial.legendre.leggauss(nodes)
    w = (x + 1) / 2
    u = 1 - w**2
    gap = 1 - screened_potential(closest / u) / E_REL - (b * u / closest)**2
    integral = np.sum(weight / 2 * 2 * w / np.sqrt(gap))
    return np.pi - 2 * b / closest * integral, closest


def screened_force(sep, rel_velocity):
    r = np.sqrt(sep @ sep)
    total = 0.0
    for c, d in TERMS:
        total += c * np.exp(-d * r / SCREEN) * (1 / r + d / SCREEN)
    return Z1 * Z2 * COULOMB * total / r**2 * sep


def well_force(sep, rel_velocity):
    depth, width = 20000.0, 0.02
    return -2 * depth / width**2 * np.exp(-(sep @ sep) / width**2) * sep


AXES = np.array([0.02, 0.01, 0.03])


def noncentral_force(sep, rel_velocity):
    height = 18000.0
    return 2 * height * sep / AXES**2 * np.exp(-np.sum((sep / AXES)**2))


def friction_force(sep, rel_velocity):
    drag = 800.0 * np.exp(-(sep @ sep) / 0.02**2)
    return screened_force(sep, rel_velocity) - drag * rel_velocity


def angle_between(a, b):
    return np.arctan2(np.linalg.norm(np.cross(a, b)), a @ b)


def trajectory(force, m1, m2, offset, target_velocity=(0.0, 0.0, 0.0)):
    """Integrate both atoms in the laboratory frame and read off the result."""
    speed = np.sqrt(2 * E0 / m1)
    v1 = np.array([speed, 0.0, 0.0])
    v2 = np.array(target_velocity)
    start = np.concatenate(([-START, *offset], -v2 * START / speed, v1, v2))

    def motion(t, y):
        f = force(y[:3] - y[3:6], y[6:9] - y[9:])
        return np.concatenate((y[6:], f / m1, -f / m2))

    run = solve_ivp(motion, (0, 2 * START / speed), start, method="DOP853",
                    rtol=1e-10, atol=1e-12, max_step=0.02 / speed)
    assert run.success
    end1, end2 = run.y[6:9, -1], run.y[9:, -1]
    energy_in = 0.5 * m1 * v1 @ v1 + 0.5 * m2 * v2 @ v2
    energy_out = 0.5 * m1 * end1 @ end1 + 0.5 * m2 * end2 @ end2
    return dict(theta=angle_between(v1 - v2, end1 - end2),
                phi=angle_between(v1, end2), psi=angle_between(v1, end1),
                T=0.5 * m2 * end2 @ end2, Q=energy_in - energy_out, v2=end2)


def recoil(theta, loss=0.0, target_velocity=0j):
    """General kinematics in the collision plane, as complex velocities."""
    g = SPEED - target_velocity
    f = np.sqrt(1 - loss / (0.5 * MU * abs(g)**2))
    g_after = f * g * np.exp(1j * theta)
    v2 = target_velocity + M1 / (M1 + M2) * (g - g_after)
    return abs(np.angle(v2)), 0.5 * M2 * abs(v2)**2


deg = np.degrees
print(f"Ion mass {M1:.0f} u, target mass {M2:.0f} u")
print(f"Ion energy E0 = {E0:.0f} eV, speed = {SPEED_SI:.3e} m/s")
print(f"Relative energy Ec = {E_REL:.1f} eV")
print(f"Tmax = {T_MAX:.1f} eV, Tmax/E0 = {T_MAX / E0:.4f}")
print(f"Screening length = {SCREEN:.5f} nm")

# Elastic rule for different forces and mass ratios.
offset = np.array([0.008, 0.006])
print(f"Force comparison at b = {np.linalg.norm(offset):.3f} nm:")
forces = (("screened repulsion", screened_force), ("attractive well", well_force),
          ("non-central barrier", noncentral_force))
worst_angle = worst_energy = 0.0
for name, force in forces:
    for m1 in (M1, 28.0, 75.0):
        out = trajectory(force, m1, M2, offset)
        limit = 4 * m1 * M2 * E0 / (m1 + M2)**2
        angle_error = abs(out["phi"] - (np.pi - out["theta"]) / 2)
        energy_error = abs(out["T"] / limit - np.cos(out["phi"])**2)
        assert abs(out["Q"]) < 1e-6 * E0
        assert out["theta"] > 0.01
        assert angle_error < 1e-5 and energy_error < 1e-6
        worst_angle = max(worst_angle, angle_error)
        worst_energy = max(worst_energy, energy_error)
        side = out["v2"][1:]
        twist = abs(side[0] * offset[1] - side[1] * offset[0])
        twist /= np.linalg.norm(out["v2"]) * np.linalg.norm(offset)
        if force is noncentral_force:
            assert twist > 0.01      # the recoil leaves the initial plane
        else:
            assert twist < 1e-6
        if m1 == M1:
            print(f" {name}: theta {deg(out['theta']):.2f} deg,")
            print(f"   phi {deg(out['phi']):.2f} deg, T/Tmax {out['T'] / limit:.4f}")
print(f"Largest angle error, 9 runs = {deg(worst_angle):.1e} deg")
print(f"Largest T/Tmax error, 9 runs = {worst_energy:.1e}")

head_on = trajectory(screened_force, M1, M2, (0.0, 0.0))
assert abs(head_on["T"] / T_MAX - 1) < 1e-6 and head_on["phi"] < 1e-6
print(f"Head-on trajectory: T = {head_on['T']:.1f} eV")

# Inelastic collision: the simple rule must fail, the general one must hold.
lossy = trajectory(friction_force, M1, M2, offset)
phi_q, t_q = recoil(lossy["theta"], lossy["Q"])
simple_phi = (np.pi - lossy["theta"]) / 2
p2 = np.sqrt(2 * M2 * lossy["T"])
assert lossy["Q"] > 0.01 * E_REL
assert abs(simple_phi - lossy["phi"]) > np.radians(1)
assert abs(phi_q - lossy["phi"]) < 1e-5 and abs(t_q / lossy["T"] - 1) < 1e-5
assert abs(SPEED * np.cos(lossy["phi"]) - p2 / (2 * MU) - lossy["Q"] / p2) < 1e-4
f_q = np.sqrt(1 - lossy["Q"] / E_REL)
phi_formula = np.arctan2(f_q * np.sin(lossy["theta"]), 1 - f_q * np.cos(lossy["theta"]))
t_formula = T_MAX / 4 * (1 + f_q**2 - 2 * f_q * np.cos(lossy["theta"]))
assert abs(phi_formula - lossy["phi"]) < 1e-5
assert abs(t_formula / lossy["T"] - 1) < 1e-5
print(f"Friction test: Q = {lossy['Q']:.1f} eV, theta = {deg(lossy['theta']):.2f} deg")
print(f"   phi = {deg(lossy['phi']):.2f} deg; elastic rule {deg(simple_phi):.2f} deg")

moving = trajectory(screened_force, M1, M2, (0.005, 0.0), (0.0, 2.0, 0.0))
phi_m, t_m = recoil(moving["theta"], 0.0, 2j)
assert abs(phi_m - moving["phi"]) < 1e-5 and abs(t_m / moving["T"] - 1) < 1e-5

# Rough inputs for neglected effects in silicon near room temperature.
TEMP, DEBYE, DISPLACE, BOND = 300.0, 640.0, 15.0, 0.235
k_ev = const.k / const.e
ratio = DEBYE / TEMP
debye_integral = quad(lambda t: t**3 / np.expm1(t), 0, ratio)[0]
mode_energy = k_ev * (3 * DEBYE / 8 + TEMP * 3 / ratio**3 * debye_integral)
u_rms = np.sqrt(mode_energy / M2)
v_bohr = const.alpha * const.c
stopping = (8 * np.pi * COULOMB * BOHR * Z1**(7 / 6) * Z2
            / (Z1**(2 / 3) + Z2**(2 / 3))**1.5 * SPEED_SI / v_bohr)
decay = TERMS[-1][1]
print(f"Rough inputs: T = {TEMP:.0f} K, Debye temperature {DEBYE:.0f} K,")
print(f"   displacement energy {DISPLACE:.0f} eV, bond {BOND:.3f} nm")
print(f"Mean vibration energy per axis = {mode_energy:.4f} eV")
print(f"Electronic stopping cross-section = {stopping:.3f} eV nm2")

for b in (0.002, 0.005, 0.02):
    theta, closest = scattering_angle(b)
    assert abs(theta - scattering_angle(b, 200)[0]) < 1e-6
    phi, energy = (np.pi - theta) / 2, T_MAX * np.sin(theta / 2)**2
    psi = np.arctan2(np.sin(theta), np.cos(theta) + M1 / M2)
    run = trajectory(screened_force, M1, M2, (b, 0.0))
    assert abs(run["theta"] - theta) < 1e-5
    assert abs(run["phi"] - phi) < 1e-5 and abs(run["psi"] - psi) < 1e-5
    assert abs(run["T"] / energy - 1) < 1e-3
    loss = stopping * decay**2 / (2 * np.pi * SCREEN**2)
    loss *= np.exp(-decay * closest / SCREEN)
    phi_loss, t_loss = recoil(theta, loss)
    thermal = [recoil(theta, 0.0, u_rms * d) for d in (1, -1, 1j, -1j)]
    d_phi = max(abs(p - phi) for p, t in thermal)
    d_t = max(abs(t / energy - 1) for p, t in thermal)
    print(f"b = {b:.3f} nm: theta {deg(theta):.2f}, phi {deg(phi):.2f} deg")
    print(f"   T = {energy:.1f} eV, cos2(phi) = {np.cos(phi)**2:.5f}, psi = {deg(psi):.2f} deg")
    print(f"   phi if psi is mistaken for theta = {deg((np.pi - psi) / 2):.2f} deg")
    print(f"   closest approach = {closest:.5f} nm")
    print(f"   Q = {loss:.1f} eV gives phi {deg(phi_loss):.2f} deg, T {t_loss:.1f} eV")
    print(f"   thermal velocity alone, fixed theta: shifts phi {deg(d_phi):.2f} deg, T {100 * d_t:.2f} %")
    print(f"   displacement energy / T = {100 * DISPLACE / energy:.2f} %")

# The loop ends with the softest collision, whose b, theta and closest remain.
duration = 2 * closest * 1e-9 / SPEED_SI * 1e15
period = const.h / (const.k * DEBYE) * 1e15
theta_near = scattering_angle(BOND / 2)[0]
assert abs(theta_near - scattering_angle(BOND / 2, 200)[0]) < 1e-6
t_near = T_MAX * np.sin(theta_near / 2)**2
unit_rest = const.atomic_mass * const.c**2 / const.e
rest1, rest2 = M1 * unit_rest, M2 * unit_rest
t_rel = (2 * rest2 * E0 * (E0 + 2 * rest1)
         / (rest1**2 + rest2**2 + 2 * rest2 * (E0 + rest1)))
wave = const.hbar / (MU * const.atomic_mass * SPEED_SI) * 1e9
print(f"Softest case: duration {duration:.4f} fs, lattice period {period:.1f} fs")
print(f"Energy to an atom passed at half a bond = {t_near:.4f} eV")
print(f"Relativistic change of Tmax = {100 * (t_rel / T_MAX - 1):.1e} %")
print(f"Reduced wavelength = {wave:.2e} nm")
print(f"Reduced wavelength / b (not the spread in theta), softest case = {deg(wave / b):.3f} deg")
print("checks complete")
```

Output:

```
Ion mass 11 u, target mass 28 u
Ion energy E0 = 30000 eV, speed = 7.255e+05 m/s
Relative energy Ec = 21538.5 eV
Tmax = 24299.8 eV, Tmax/E0 = 0.8100
Screening length = 0.01427 nm
Force comparison at b = 0.010 nm:
 screened repulsion: theta 17.51 deg,
   phi 81.25 deg, T/Tmax 0.0232
 attractive well: theta 22.47 deg,
   phi 78.77 deg, T/Tmax 0.0380
 non-central barrier: theta 34.37 deg,
   phi 72.81 deg, T/Tmax 0.0873
Largest angle error, 9 runs = 1.6e-09 deg
Largest T/Tmax error, 9 runs = 1.7e-11
Head-on trajectory: T = 24299.8 eV
Friction test: Q = 1327.7 eV, theta = 18.07 deg
   phi = 75.25 deg; elastic rule 80.96 deg
Rough inputs: T = 300 K, Debye temperature 640 K,
   displacement energy 15 eV, bond 0.235 nm
Mean vibration energy per axis = 0.0314 eV
Electronic stopping cross-section = 2.253 eV nm2
b = 0.002 nm: theta 87.84, phi 46.08 deg
   T = 11691.3 eV, cos2(phi) = 0.48113, psi = 66.69 deg
   phi if psi is mistaken for theta = 56.66 deg
   closest approach = 0.00433 nm
   Q = 67.3 eV gives phi 46.03 deg, T 11673.1 eV
   thermal velocity alone, fixed theta: shifts phi 0.05 deg, T 0.17 %
   displacement energy / T = 0.13 %
b = 0.005 nm: theta 39.46, phi 70.27 deg
   T = 2768.9 eV, cos2(phi) = 0.11395, psi = 28.61 deg
   phi if psi is mistaken for theta = 75.69 deg
   closest approach = 0.00668 nm
   Q = 65.1 eV gives phi 70.15 deg, T 2764.7 eV
   thermal velocity alone, fixed theta: shifts phi 0.13 deg, T 0.45 %
   displacement energy / T = 0.54 %
b = 0.020 nm: theta 6.40, phi 86.80 deg
   T = 75.8 eV, cos2(phi) = 0.00312, psi = 4.60 deg
   phi if psi is mistaken for theta = 87.70 deg
   closest approach = 0.02073 nm
   Q = 53.4 eV gives phi 86.16 deg, T 75.7 eV
   thermal velocity alone, fixed theta: shifts phi 0.82 deg, T 2.90 %
   displacement energy / T = 19.80 %
Softest case: duration 0.0572 fs, lattice period 75.0 fs
Energy to an atom passed at half a bond = 0.0130 eV
Relativistic change of Tmax = 2.8e-05 %
Reduced wavelength = 1.11e-05 nm
Reduced wavelength / b (not the spread in theta), softest case = 0.032 deg
checks complete
```
